# Log-Gaussian broadening of logarithmically discretized spectra, tested on a solvable impurity: test program

```python
"""Log-Gaussian broadening of discrete NRG spectra (Hartree units).
Tests: kernel weight, moments and power laws by quadrature; shape of a broadened
delta peak; Fourier form of the discretized hybridization against the direct sum;
ripple, ripple bound and Voigt height law against exact diagonalization of the
logarithmically discretized Falicov-Kimball impurity (two resonant levels)."""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfcx
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
pi = np.pi
U, Gam, Lam, eps_r, eta = 0.1, 0.005, 2.0, 0.01, 0.05
h, w0 = np.log(Lam), U / 2

def kernel(w, wp, a, g):
    return np.exp(-(np.log(w / wp) / a - g) ** 2) / (np.sqrt(pi) * a * w)

def integrate(f):  # quadrature on (0, inf) in the linear variable
    cuts = [0, 0.3, 1, 3, 10, 100, np.inf]
    return sum(quad(f, p, q, epsabs=1e-13, epsrel=1e-11)[0] for p, q in zip(cuts, cuts[1:]))

def star(ed, z, D, nlev, midpoint=False):  # peaks and weights from diagonalization
    top = D * Lam ** (-(np.arange(nlev) + z))
    xi = top * ((1 + 1 / Lam) / 2 if midpoint else (1 - 1 / Lam) / h)
    v = np.sqrt(Gam / pi * top * (1 - 1 / Lam))
    H = np.diag(np.concatenate(([ed], xi, -xi)))
    H[0, 1:] = H[1:, 0] = np.concatenate((v, v))
    E, V = np.linalg.eigh(H)
    return E, V[0] ** 2

def pooled(levels, nz, D, nlev, midpoint=False):
    data = [star(e, m / nz, D, nlev, midpoint) for e in levels for m in range(nz)]
    return (np.concatenate([d[0] for d in data]),
            np.concatenate([d[1] for d in data]) / len(data))

def broaden(om, E, W, a):
    m = E > 0
    return kernel(om[:, None], E[m][None, :], a, a / 4) @ W[m]

vg = np.linspace(-7, 7, 801)
gw = np.exp(-vg ** 2) / np.sqrt(pi) * (vg[1] - vg[0])

def smooth(om, a, levels, y=0.0):  # y=0: K * exact Lorentzians; y>0: envelope B
    wp = om[:, None] * np.exp(a * a / 4 + a * vg)
    return sum((Gam / pi / ((wp * np.cos(y) - e) ** 2 + (Gam + wp * np.sin(y)) ** 2)) @ gw
               for e in levels) / len(levels)

def shape(om, A):  # position, height (parabola in ln w) and FWHM
    i = int(np.argmax(A))
    d = 0.5 * (A[i - 1] - A[i + 1]) / (A[i - 1] - 2 * A[i] + A[i + 1])
    top = A[i] - 0.25 * (A[i - 1] - A[i + 1]) * d
    j = i - int(np.argmax(A[i::-1] < top / 2))
    k = i + int(np.argmax(A[i:] < top / 2))
    lo = np.interp(top / 2, A[j:j + 2], om[j:j + 2])
    hi = np.interp(top / 2, A[k - 1:k + 1][::-1], om[k - 1:k + 1][::-1])
    return om[i] * (om[i + 1] / om[i]) ** d, top, hi - lo

def delta_fwhm(a):
    return 2 * np.exp(-a * a / 4) * np.sinh(a * np.sqrt(np.log(2)))

def voigt(a):
    t = Gam / (a * w0)
    return np.sqrt(pi) * t * erfcx(t)

print(f"1 Ha = {EV:.6f} eV")
print(f"U = {U} Ha = {U*EV:.4f} eV; w0 = U/2 = {w0} Ha = {w0*EV:.4f} eV")
print(f"Gamma = {Gam} Ha = {Gam*EV:.4f} eV; Lambda = {Lam}; h = {h:.6f}")
print(f"ripple target eps = {eps_r}; height-loss target eta = {eta}")

# Steps 1-2: weight, moments, power laws
a = 0.5
print(f"kernel, alpha = {a}: gamma, weight, mean factor, plateau factor")
for g in (-a / 4, 0.0, a / 4, a / 2):
    mom = [integrate(lambda w: w ** s * kernel(w, 1.0, a, g)) for s in (0, 1, 2)]
    for s in (0, 1, 2):
        assert abs(mom[s] / np.exp(s * a * g + s * s * a * a / 4) - 1) < 1e-9
    pw = {r: integrate(lambda wp: wp ** r * kernel(1.0, wp, a, g)) for r in (-0.5, 0, 2)}
    for r, val in pw.items():
        assert abs(val / np.exp(-(1 + r) * a * g + (1 + r) ** 2 * a * a / 4) - 1) < 1e-9
    print(f"  {g:+.3f}  {mom[0]:.8f}  {mom[1]:.6f}  {pw[0]:.6f}")
assert abs(kernel(0.7, 1.9, a, a / 4) / kernel(1.9, 0.7, a, a / 4) - 1) < 1e-13

# Step 3: broadened delta peak at 1
opt = minimize_scalar(lambda w: -kernel(w, 1.0, a, a / 4), bracket=(0.5, 0.9, 2.0))
half = lambda w: kernel(w, 1.0, a, a / 4) + opt.fun / 2
fw = brentq(half, opt.x, 10) - brentq(half, 0.01, opt.x)
assert abs(opt.x - np.exp(-a * a / 4)) < 1e-6
assert abs(-opt.fun * np.sqrt(pi) * a - 1) < 1e-10 and abs(fw - delta_fwhm(a)) < 1e-9
print(f"delta peak: position/w0 {opt.x:.5f}, height*w0 {-opt.fun:.5f}, FWHM/w0 {fw:.5f}")

# Step 5: direct pole sum against cot plus p-series (Lambda = 10 makes p visible)
h10 = np.log(10.0)
p10 = np.exp(-2 * pi ** 2 / h10)
xi = 10.0 ** np.arange(-40, 41)
for x in (0.4, 0.9, 1.7):
    w = np.exp(x)
    direct = h10 / pi * np.sum(xi * (1 / (w - xi) + 1 / (w + xi)))
    ph = 2 * pi * x / h10
    corr = -4 * sum(p10 ** k / (1 + p10 ** k) * np.sin(k * ph) for k in range(1, 6))
    assert abs(direct - 1 / np.tan(ph / 2) - corr) < 1e-10 and abs(corr) > 1e-4
print(f"p(Lambda=10) = {p10:.3e}; p(Lambda=2) = {np.exp(-2*pi**2/h):.3e}")

# Steps 4, 6: plateau of the symmetric resonant level, w ~ 1e-5 Gamma, D = 1 Ha
a1 = h * np.sqrt(np.log(2 / eps_r)) / pi
print(f"alpha_min * Nz = {a1:.5f}")
print("plateau: Nz, alpha, 2r, measured half peak-to-peak ripple")
lnxi0 = np.log((1 - 1 / Lam) / h)
for nz, a in ((1, 0.2), (1, a1), (2, 0.2), (4, a1 / 4)):
    om = 5e-8 * np.exp(np.linspace(0, h / nz, 201))
    A = pi * Gam * broaden(om, *pooled([0.0], nz, 1.0, 44), a)
    F = 1 + 2 * sum((-1) ** k * np.exp(-(pi * k * a / h) ** 2)
                    * np.cos(2 * pi * k * (np.log(om) + a * a / 4 - lnxi0) / h)
                    for k in range(nz, 9 * nz, nz))
    assert np.max(np.abs(A - F)) < 2e-4  # neglected terms are O(w/Gamma)
    r2, meas = 2 * np.exp(-(pi * nz * a / h) ** 2), (A.max() - A.min()) / 2
    assert abs(meas / r2 - 1) < 0.02
    print(f"  {nz}  {a:.4f}  {r2:.5f}  {meas:.5f}")
AL = h / 2 * (Lam + 1) / (Lam - 1)
mid = pi * Gam * broaden(np.array([5e-8]), *pooled([0.0], 4, 1.0, 44, True), 0.6)[0]
assert abs(mid - AL) < 2e-4
print(f"midpoint grid: pi*Gamma*A = {mid:.5f}; A_Lambda = {AL:.5f}")

# Hubbard bands: wide band D = 1e4 Ha, 37 levels of each sign
D, nlev, lev = 1e4, 37, [w0, -w0]
print(f"bands: D = {D:.0e} Ha, {nlev} bath levels per sign")
E, W = pooled(lev, 2, D, nlev)
a = 0.5
xs = np.arange(np.log(np.abs(E).min()) - 5, np.log(D) + 5, 0.02)
os_ = np.exp(xs)
Ap, Am = broaden(os_, E, W, a), broaden(os_, -E, W, a)
wp_, wm_ = np.sum(Ap * os_) * 0.02, np.sum(Am * os_) * 0.02
assert abs(wp_ - W[E > 0].sum()) < 1e-10 and abs(wp_ + wm_ - 1) < 1e-10
m1 = np.sum(Ap * os_ ** 2) * 0.02 / np.sum((W * E)[E > 0])
assert abs(m1 / np.exp(a * a / 2) - 1) < 1e-9
print(f"Nz=2, alpha=0.5: weight +/-: {wp_:.8f} {wm_:.8f}; mean factor {m1:.6f}")

om = np.exp(np.linspace(np.log(0.01), np.log(0.2), 2001))
exact = sum(Gam / pi / ((om - e) ** 2 + Gam ** 2) for e in lev) / 2
pos0, top0, fw0 = shape(om, exact)
print(f"exact band: peak {pos0*EV:.4f} eV, height {top0:.3f}/Ha = {top0/EV:.4f}/eV")
print(f"exact band: FWHM {fw0:.5f} Ha = {fw0*EV:.4f} eV")
print(f"h*w0/(pi*Gamma) = {h*w0/(pi*Gam):.3f} (extra levels per bath spacing)")

# Step 6: explicit harmonics on the shifted contour against diagonalization
nz, a = 4, 0.1
y = pi * nz * a * a / h
oc = om[::4]
wc = np.log(oc)[:, None] + a * a / 4 + a * vg + 1j * y
cw = np.exp(-(vg + 1j * y / a) ** 2) / np.sqrt(pi) * (vg[1] - vg[0])
phase = 2 * pi * (wc - np.log(D * (1 - 1 / Lam) / h)) / h
rip = np.zeros(len(oc))
for e in lev:
    Ec = np.exp(wc) - e
    for k in (nz, 2 * nz, 3 * nz):
        Gk = -2j * Gam * ((Ec - 1j * Gam) / (Ec + 1j * Gam)) ** (k - 1) / (Ec + 1j * Gam) ** 2
        rip += -((Gk * np.exp(1j * k * phase)) @ cw).imag / (2 * pi)
found = broaden(oc, *pooled(lev, nz, D, nlev), a) - smooth(oc, a, lev)
err = np.max(np.abs(found - rip))
assert err < 1e-4 * top0 and err < 0.02 * np.max(np.abs(rip))  # finite-D error ~ w/D
print(f"Nz=4, alpha=0.1: max ripple {np.max(np.abs(found)):.4f}/Ha, formula error {err:.1e}/Ha")

# Steps 7-8: trade-off table at alpha = alpha_min(Nz)
a_max = brentq(lambda a: 1 - voigt(a) - eta, 1e-3, 1.0)
nz_need = int(np.ceil(a1 / a_max))
rows = []
ic = int(np.argmin(np.abs(om - w0)))
for nz in sorted({1, 2, 4, 8, 16, 32, 64, nz_need}):
    a = a1 / nz
    y, r = pi * nz * a * a / h, np.exp(-(pi * nz * a / h) ** 2)
    assert y < pi / 2
    A, S = broaden(om, *pooled(lev, nz, D, nlev), a), smooth(om, a, lev)
    bound = 2 * r / (1 - r * r) * smooth(om, a, lev, y)
    assert np.all(np.abs(A - S) <= bound + 1e-4 * top0)
    single = pi * Gam * smooth(np.array([w0]), a, [w0])[0]
    assert abs(single / voigt(a) - 1) < 0.2 * a * a  # relative error is O(alpha^2)
    pos, top, fw = shape(om, A)
    near = slice(ic - 30, ic + 31)
    rows.append((nz, a, pos * EV, top / top0, voigt(a), fw * EV, fw / fw0,
                 delta_fwhm(a) * w0 * EV, y, np.max(np.abs(A - S) / S),
                 np.max(bound / S), np.max(np.abs(A - S)[near] / S[near])))
    if nz == nz_need:
        assert abs(top / top0 - voigt(a)) < 5e-3 and voigt(a) >= 1 - eta
print("Nz, alpha, peak (eV), height ratio, Voigt R, FWHM (eV), FWHM ratio")
for q in rows:
    print(f"  {q[0]:2d} {q[1]:.4f} {q[2]:.4f} {q[3]:.4f} {q[4]:.4f} {q[5]:.4f} {q[6]:.3f}")
print("Nz, delta FWHM (eV), y, max rel. ripple, max rel. bound, ripple near w0")
for q in rows:
    print(f"  {q[0]:2d} {q[7]:.4f} {q[8]:.4f} {q[9]:.2e} {q[10]:.2e} {q[11]:.1e}")
assert all(p[3] < q[3] and p[5] > q[5] for p, q in zip(rows, rows[1:]))
a_s = a1 / 64
loss = 1 - pi * Gam * smooth(np.array([w0]), a_s, [w0])[0]
assert abs(loss / (a_s * w0 / Gam) ** 2 * 2 - 1) < 0.02
print(f"Nz=64: height loss {loss:.5f}; asymptotic {(a_s*w0/Gam)**2/2:.5f}")
a_as = np.sqrt(2 * eta) * Gam / w0
print(f"eta=0.05 Voigt: alpha_max {a_max:.5f}, Nz >= {a1/a_max:.2f} -> {nz_need}")
print(f"eta=0.05 asymptotic: alpha_max {a_as:.5f}, Nz >= {a1/a_as:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
1 Ha = 27.211386 eV
U = 0.1 Ha = 2.7211 eV; w0 = U/2 = 0.05 Ha = 1.3606 eV
Gamma = 0.005 Ha = 0.1361 eV; Lambda = 2.0; h = 0.693147
ripple target eps = 0.01; height-loss target eta = 0.05
kernel, alpha = 0.5: gamma, weight, mean factor, plateau factor
  -0.125  1.00000000  1.000000  1.133148
  +0.000  1.00000000  1.064494  1.064494
  +0.125  1.00000000  1.133148  1.000000
  +0.250  1.00000000  1.206230  0.939413
delta peak: position/w0 0.93941, height*w0 1.12838, FWHM/w0 0.80490
p(Lambda=10) = 1.892e-04; p(Lambda=2) = 4.289e-13
alpha_min * Nz = 0.50786
plateau: Nz, alpha, 2r, measured half peak-to-peak ripple
  1  0.2000  0.87937  0.88052
  1  0.5079  0.01000  0.01000
  2  0.2000  0.07475  0.07475
  4  0.1270  0.01000  0.01000
midpoint grid: pi*Gamma*A = 1.03972; A_Lambda = 1.03972
bands: D = 1e+04 Ha, 37 bath levels per sign
Nz=2, alpha=0.5: weight +/-: 0.50000000 0.50000000; mean factor 1.133148
exact band: peak 1.3606 eV, height 31.910/Ha = 1.1727/eV
exact band: FWHM 0.01003 Ha = 0.2728 eV
h*w0/(pi*Gamma) = 2.206 (extra levels per bath spacing)
Nz=4, alpha=0.1: max ripple 0.0714/Ha, formula error 4.5e-05/Ha
Nz, alpha, peak (eV), height ratio, Voigt R, FWHM (eV), FWHM ratio
   1 0.5079 1.2399 0.2876 0.2832 1.2429 4.556
   2 0.2539 1.3218 0.4737 0.4708 0.7256 2.660
   4 0.1270 1.3479 0.6902 0.6888 0.4589 1.682
   8 0.0635 1.3565 0.8651 0.8647 0.3376 1.238
  15 0.0339 1.3592 0.9506 0.9505 0.2943 1.079
  16 0.0317 1.3593 0.9559 0.9558 0.2918 1.070
  32 0.0159 1.3602 0.9879 0.9879 0.2778 1.018
  64 0.0079 1.3604 0.9969 0.9969 0.2741 1.005
Nz, delta FWHM (eV), y, max rel. ripple, max rel. bound, ripple near w0
   1 1.1111 1.1690 5.08e-03 7.74e-03 7.0e-05
   2 0.5703 0.5845 7.90e-03 9.19e-03 2.4e-04
   4 0.2870 0.2922 8.69e-03 9.71e-03 1.1e-04
   8 0.1437 0.1461 8.95e-03 9.89e-03 3.0e-05
  15 0.0767 0.0779 9.39e-03 9.95e-03 2.7e-05
  16 0.0719 0.0731 9.22e-03 9.95e-03 3.2e-05
  32 0.0360 0.0365 8.86e-03 9.98e-03 3.0e-05
  64 0.0180 0.0183 7.63e-03 9.99e-03 2.9e-05
Nz=64: height loss 0.00312; asymptotic 0.00315
eta=0.05 Voigt: alpha_max 0.03405, Nz >= 14.92 -> 15
eta=0.05 asymptotic: alpha_max 0.03162, Nz >= 16.06
ALL CHECKS PASSED
```
